SILICON YIELD OF A CARBOTHERMIC FURNACE FROM ITS CARBON CHARGE

Statement. A furnace receives n mol of carbon per mol of SiO₂, with 1 < n < 2, and the whole charge leaves as liquid silicon, SiO gas and CO gas. The overall reaction is then

SiO₂ + n C → (n − 1) Si + (2 − n) SiO + n CO.

The silicon yield is Y = n − 1, and the fraction L = 2 − n of the silicon is lost as SiO.

Conventions. All amounts are in mol per mol of SiO₂ charged. The amounts leaving the furnace are x of Si, y of SiO and z of CO. The yield Y is the silicon that leaves as liquid, divided by the silicon charged. Since one mol of SiO₂ brings one mol of silicon, Y = x and L = y. The number n counts every carbon atom that enters, from whatever source. SiO₂ is the sole source of oxygen and of silicon. The furnace runs steadily: over the period considered, its content of each element does not change. The liquid silicon is counted as free of oxygen and carbon. SiO that crosses the furnace boundary counts as lost, whatever becomes of it outside.

Problems 1 to 3 prove the statement and its range. Problem 4 adds the route through silicon carbide. Problems 5 and 6 relax the premises of complete reaction and even mixing. Problem 7 applies the results to quartz charged with carbon black pellets.


PROBLEM 1. Oxygen fixes the amount of gas

How much gas leaves per mol of SiO₂, and how does the yield follow from the mole fraction g of SiO in that gas?

Solution

Result. The gas amounts to 2 mol for every n, and Y = 1 − 2g.

Proof. One mol of SiO₂ brings two mol of oxygen atoms. The liquid silicon carries none away, so all of them leave in the gas. A molecule of SiO holds one oxygen atom, and so does a molecule of CO. The number of gas molecules therefore equals the number of oxygen atoms:

y + z = 2.

By definition g = y/(y + z), hence y = 2g. The silicon balance reads x + y = 1, which gives

Y = x = 1 − 2g.

The carbon charge has not been used. An analysis of the gas thus gives the yield without any weighing of carbon. The factor 2 says that each percent of SiO in the gas stands for two percent of the silicon charged. Because x cannot be negative, g is at most 1/2.


PROBLEM 2. Carbon fixes the division of the gas

Find x, y and z for a given carbon charge n.

Solution

Result. x = n − 1, y = 2 − n, z = n.

Proof. Each element gives one balance:

silicon: x + y = 1
oxygen: y + z = 2
carbon: z = n

The third line gives z. The second then gives y = 2 − n, and the first gives x = 1 − (2 − n) = n − 1. Each step determines one unknown, so the solution is unique. This is the overall reaction of the statement.

The same result can be read as a count of oxygen atoms. Each carbon atom leaves with one oxygen atom. To turn SiO₂ into SiO, one oxygen atom must be removed. To turn SiO₂ into Si, two must be removed. All the silicon leaves as SiO or Si, so every SiO₂ unit gives up at least one oxygen atom to carbon, and this claims 1 mol of carbon. The remaining n − 1 mol removes a second oxygen atom from n − 1 mol of units, and these become silicon.

This count concerns the initial and final states. It does not require that carbon meet SiO₂ directly.


PROBLEM 3. Range of the carbon charge, and consumption per mol of silicon

For which n can the three products account for the whole charge? How much SiO₂ and carbon are consumed per mol of liquid silicon?

Solution

Result. The range is 1 ≤ n ≤ 2. Inside it, the overall reaction is a sum of two limiting reactions:

(A) SiO₂ + 2 C → Si + 2 CO, with weight n − 1
(B) SiO₂ + C → SiO + CO, with weight 2 − n

For n > 1, one mol of silicon consumes 1/(n − 1) mol of SiO₂ and n/(n − 1) mol of carbon.

Proof. The amounts x, y and z cannot be negative. From x ≥ 0 follows n ≥ 1, and from y ≥ 0 follows n ≤ 2. The condition z ≥ 0 is then fulfilled as well.

Let a and b be the amounts of SiO₂ converted by (A) and (B). The SiO₂ consumed is a + b = 1, and the carbon consumed is 2a + b = n. Subtracting the first equation from the second gives a = n − 1, and then b = 2 − n. At n = 2 reaction (A) stands alone and the yield is 1. At n = 1 reaction (B) stands alone and the yield is 0.

Division of the charge by x = n − 1 gives the consumption per mol of silicon. For carbon it is

n/(n − 1) = 1 + 1/(n − 1),

with the derivative −1/(n − 1)² with respect to n. The derivative is negative. Within the range, a charge with less carbon per SiO₂ therefore consumes more carbon per silicon: the carbon spent on making SiO is lost with it.


PROBLEM 4. The route through silicon carbide

Let the furnace consist of a shaft above a hearth. In the shaft, all the carbon reacts with rising SiO:

(S) SiO + 2 C → SiC + CO

The carbide and the SiO₂ descend to the hearth and are consumed there:

(H1) 2 SiO₂ + SiC → 3 SiO + CO
(H2) SiO + SiC → 2 Si + CO

Show that the yield is still n − 1. Find the fraction φ of the SiO leaving the hearth that the shaft must capture.

Solution

Result. φ = n/(4 − n), and in terms of the capture Y = (3φ − 1)/(1 + φ).

Proof. Count each reaction by the number of times it runs as written, in mol per mol of SiO₂ charged.

Reaction (S) consumes n mol of carbon, two at a time, so it runs n/2 times. It makes n/2 mol of SiC. Reaction (H1) consumes 1 mol of SiO₂, two at a time, so it runs 1/2 times and uses 1/2 mol of SiC. The remaining SiC, n/2 − 1/2, is consumed by (H2), which therefore runs (n − 1)/2 times. For 1 ≤ n ≤ 2 none of these numbers is negative.

Silicon comes from (H2) alone, two at a time:

x = 2 · (n − 1)/2 = n − 1.

The SiO that leaves the hearth is what (H1) makes less what (H2) uses:

3/2 − (n − 1)/2 = 2 − n/2.

The shaft captures n/2 of it, and 2 − n/2 − n/2 = 2 − n escapes. The CO from the three reactions adds up to n/2 + 1/2 + (n − 1)/2 = n. All three amounts agree with Problem 2, as the element balances require.

The captured fraction is

φ = (n/2)/(2 − n/2) = n/(4 − n).

Solved for the carbon charge, this gives n = 4φ/(1 + φ). Subtraction of 1 gives the stated yield. At n = 2 the capture is complete, φ = 1. At n = 1 it is φ = 1/3, and the yield vanishes.

In this model n and φ are tied together. The carbon charge sets the yield on condition that the shaft captures the matching share of SiO.


PROBLEM 5. Carbide left over, and carbon beyond n = 2

Now let s mol of SiC per mol of SiO₂ remain unreacted, either removed with the products or stored in the furnace. The premise of a constant furnace content is dropped for this SiC alone. Find the new amounts, and the highest yield possible for each n between 1 and 3.

Solution

Result. x = n − 1 − 2s, y = 2 − n + s, z = n − s. The highest yield is the smaller of n − 1 and 3 − n.

Proof. The leftover carbide holds s mol of silicon and s mol of carbon. The balances become

silicon: x + y = 1 − s
oxygen: y + z = 2
carbon: z = n − s

From the last two lines y = 2 − n + s. The first then gives x = 1 − s − (2 − n + s) = n − 1 − 2s.

Each mol of leftover SiC thus costs two mol of liquid silicon. One is the silicon held in the carbide. The other leaves as SiO, because the carbon held in the carbide is missing for the removal of its oxygen atom.

For the highest yield, two conditions apply. From s ≥ 0 follows x ≤ n − 1. From y ≥ 0 follows s ≥ n − 2, and therefore x ≤ n − 1 − 2(n − 2) = 3 − n. For 1 ≤ n ≤ 2 the choice s = 0 reaches the first bound, which is then the smaller one. For 2 ≤ n ≤ 3 the choice s = n − 2 reaches the second, which is then the smaller one. In both cases x, y and z are not negative.

The highest yield rises with slope 1 up to n = 2 and falls with slope −1 beyond it.


PROBLEM 6. Uneven mixing

A charge has the mean carbon ratio m, but its parcels differ. Their local ratios are spread evenly from m − d to m + d, with equal amounts of SiO₂ in equal intervals of the ratio. Each parcel reacts by itself, without exchange of gas or solids, and reaches the highest yield of Problem 5. Find the mean yield when the spread includes the ratio 2, that is, for 1 ≤ m − d ≤ 2 ≤ m + d ≤ 3.

Solution

Result. Y_mean = m − 1 − (m + d − 2)²/(2d).

Proof. Write u for the local ratio. For u ≤ 2 the parcel yields u − 1. For u ≥ 2 it yields 3 − u = (u − 1) − 2(u − 2). The yield is thus u − 1 everywhere, less a deduction 2(u − 2) in the parcels with u > 2.

The mean of u − 1 over the spread is m − 1. The mean deduction is

(1/(2d)) ∫ 2(u − 2) du, taken from u = 2 to u = m + d,

which equals (m + d − 2)²/(2d). The difference is the stated result.

If instead the whole spread lies between 1 and 2, no parcel suffers the deduction, and the mean yield is m − 1. Uneven mixing then costs nothing, because the yield is linear in the ratio.

At fixed d the derivative of Y_mean with respect to m is (2 − m)/d. The mean yield therefore has its maximum at m = 2, where it equals 1 − d/2.


PROBLEM 7. Quartz with carbon black pellets at n = 1.9

A furnace is charged with 1000 kg of high-purity quartz, taken as pure SiO₂. The carbon comes from carbon black pellets alone, at n = 1.9. The pellets have an assumed carbon mass fraction w = 0.96. The rest is taken to be water that leaves as steam before it can react, and this steam is left out of the gas balance. The molar masses follow from the atomic masses 28.085 amu for Si, 15.999 amu for O and 12.011 amu for C.

(a) Find the yield, the loss and the composition of the gas.
(b) Find the mass of pellets and the masses of the products.
(c) Find the capture of SiO required by the model of Problem 4.
(d) What happens if the pellets are weighed as though they were pure carbon?
(e) What is the yield if an assumed s = 0.02 mol of SiC per mol of SiO₂ is left over?
(f) What is the mean yield if the mixing is uneven as in Problem 6, with an assumed half-width d = 0.2?

Parts (b) and (d) to (f) hold for the model charge with these assumed parameters.

Solution

Result. The yield is 0.900 and the loss as SiO is 0.100. The charge needs 396 kg of pellets and gives 421 kg of liquid silicon.

(a) Problem 2 gives Y = n − 1 = 0.900 and L = 2 − n = 0.100. By Problem 1 the SiO fraction of the gas is g = L/2 = 0.0500, and the rest is CO. As a check, 1 − 2g = 0.900.

(b) Let M denote a molar mass and m_q the mass of quartz. The carbon needed is

m_C = n m_q M(C)/M(SiO₂) = 380 kg.

Division by w gives the pellet mass, 396 kg. The product masses follow from the overall reaction:

Si: (n − 1) m_q M(Si)/M(SiO₂) = 421 kg
SiO: (2 − n) m_q M(SiO)/M(SiO₂) = 73 kg
CO: n m_q M(CO)/M(SiO₂) = 886 kg

Their sum is 1380 kg, equal to the mass of quartz and carbon together.

By Problem 3, one mol of silicon consumes n/(n − 1) = 2.11 mol of carbon, against 2 mol at n = 2.

(c) The shaft must capture φ = n/(4 − n) = 0.905 of the SiO that leaves the hearth.

(d) If 380 kg of pellets is weighed in as though it were carbon, the carbon actually supplied is smaller by the factor w. The true ratio is wn = 1.824, still between 1 and 2. The yield becomes

wn − 1 = 0.824.

The drop is n(1 − w) = 0.0760. A relative shortfall of carbon thus lowers the yield by n times that shortfall.

(e) Problem 5 gives a yield of n − 1 − 2s = 0.860 and an SiO loss of 2 − n + s = 0.120. The remaining fraction s of the silicon stays in the carbide.

(f) With m = n, the local ratios run from 1.7 to 2.1, so the spread includes the ratio 2 and the formula of Problem 6 applies. The deduction is (n + d − 2)²/(2d) = 0.0250, and the mean yield is 0.875.